**Result.** Let $G$ be a finite, connected conflict graph with at least one edge. Its vertices are features, and an edge joins two features too close to share a mask. Each feature receives one of $k$ interchangeable masks, and none is precoloured. A *conflict* is an edge whose two ends share a mask; $c_G(f)$ counts the conflicts of an assignment $f$, and $\mu(G)=\min_f c_G(f)$. Then

$$\mu(G)=\sum_B \mu(B),$$

where $B$ runs over the biconnected blocks of $G$.

**Beside "blocks".** A block is a maximal connected subgraph with no cut feature of its own. A bridge, meaning an edge whose removal disconnects $G$, forms a block together with its two ends. Blocks may share features, but each edge lies in one block. A sum over blocks therefore counts each edge once.

**Beside the setting.** Take $m\ge 2$ rings, each with an odd number $r\ge 3$ of features, and two masks, A and B. Number the features of each ring $0,\dots,r-1$. A bridge runs from feature 2 of each ring to feature 0 of the next. The blocks are $m$ rings and $m-1$ bridges, and consecutive blocks meet at a single feature.

## An attempt that is wrong

**Wrong from here to the end of this section.** Give every ring the same pattern: A on even-numbered features, B on odd-numbered ones. Each ring then has one conflict, between features $r-1$ and 0. Each bridge joins two A features, so it is a conflict too. Tally ring by ring, with $b_i$ the number of bridges touching ring $i$:

$$c_{\text{start}}=\sum_{i=1}^{m}(1+b_i)=m+2(m-1).$$

Now swap A and B in every second ring. The rings keep their conflicts, and all $m-1$ bridges are cleared. Hence

$$\mu=m+2(m-1)-(m-1)=2m-1.\qquad\text{(wrong)}$$

## What gives it away

**Beside the last line.** Try two triangles, $m=2$ and $r=3$. The formula claims a minimum of 3. Assign A, B, A to the first triangle and B, A, B to the second. Each triangle has one conflict, and the bridge joins A to B. This assignment has 2 conflicts, and a minimum cannot exceed the count of an actual assignment.

**Beside the faulty line.** It is $c_{\text{start}}=\sum_i(1+b_i)$. Every bridge touches two rings, so $\sum_i b_i=2(m-1)$ counts each bridge conflict twice. The swap then subtracts each one once, leaving a phantom conflict per bridge. The correct tally is

$$c_{\text{start}}=m+(m-1),$$

and the same swap leaves $m$ conflicts.

## The mended derivation

**Beside "at least the sum".** Since each edge lies in one block, every assignment satisfies

$$c_G(f)=\sum_B c_B(f|_B)\ \ge\ \sum_B\mu(B).$$

Here $f|_B$ is the restriction of $f$ to the features of $B$.

**Beside "block solutions are joined".** Choose an optimal assignment for each block. Start with one block and repeatedly add a block that touches the part already assembled. Connectedness supplies such a block until none remains. The new block meets the assembled part at one feature: a second shared feature would close a cycle in the block–cut tree, which has none.

At the shared feature the two assignments may disagree. Permute the mask labels throughout the new block until they agree. A permutation preserves which features share a mask, so the block keeps its $\mu(B)$ conflicts. Once all blocks are joined, the assignment has $\sum_B\mu(B)$ conflicts, which meets the lower bound.

**Beside "no precoloured features".** The permutation needs this premise. Take a path of three features with two masks, and precolour its ends A and B. Each edge alone can be free of conflict, but the middle feature must match one end. The block minima sum to 0, while the path has minimum 1.

**Beside "odd ring".** With two masks, the mask changes an even number of times on a full circuit. An odd ring has an odd number of edges, so an odd number of them show no change, and at least one conflict remains. The alternating pattern attains one. A bridge has minimum 0, since its ends can take different masks. Therefore

$$\mu=m\cdot 1+(m-1)\cdot 0=m.$$

## The size of the error

**Beside the final count.** The slip adds

$$(2m-1)-m=m-1,$$

one conflict per bridge, whatever the odd ring length. For 6 rings of 5 features each, the wrong attempt reports 11 conflicts and the correct minimum is 6. The excess is 5 conflicts, or 83.3 % of the correct value.

If the bridges are removed and consecutive rings share a feature instead, the blocks are the $m$ rings alone. The minimum is again $m$, and there is no bridge to count twice.